# Sharing the boundary hopping in four-point Wannier interpolation

A band calculation on a periodic chain has been done at four wave vectors, and the energies between them are wanted. Wannier interpolation turns the four results into hoppings between Wannier functions, the localized orbitals of the band, and sums those hoppings at any wave vector. Four samples give four hoppings: to the same cell, one cell to the right, one to the left, and two cells away. Two cells away in which direction? If the last hopping is assigned to $+2$ alone, the four original energies come back correctly, but the energies between them are complex.

## What the four samples determine

Let the period be $a$, let $R$ count cells, and write $\theta=ka$. The true hopping is $t_R=\langle w_0|H|w_R\rangle$, where $w_R$ is the Wannier function in cell $R$. A Bloch state has amplitude $e^{i\theta n}$ in cell $n$, so the band energy is

$$E(\theta)=\sum_R t_R\,e^{iR\theta}.$$

The band is assumed to be isolated from its neighbours, and the mesh contains $k=0$: $\theta_j=j\pi/2$ with $j=0,1,2,3$. With $E_j=E(\theta_j)$, the hoppings obtained from the mesh are

$$h_R=\frac14\sum_{j=0}^{3}E_j\,e^{-iR\theta_j}.$$

At the mesh points

$$e^{2i\theta_j}=e^{ij\pi}=(-1)^j=e^{-ij\pi}=e^{-2i\theta_j}.$$

The waves belonging to $R=+2$ and $R=-2$ therefore have the same values at all four points, and no combination of the samples can separate them. There is one number for both:

$$h_2=\frac{E_0-E_1+E_2-E_3}{4}.$$

It is real because the energies are real. For the nearest neighbours, complex conjugation of the definition gives $h_{-1}=h_1^*$, so that pair is already consistent.

To see what $h_2$ contains, insert the true band into the definition of $h_R$:

$$h_R=\sum_{R'}t_{R'}\left[\frac14\sum_{j=0}^{3}e^{i(R'-R)j\pi/2}\right]=\sum_n t_{R+4n}.$$

The bracket is 1 when $R'-R$ is a multiple of four. Otherwise it is a sum of equally spaced phases and vanishes. Hence

$$h_2=t_2+t_{-2}+t_6+t_{-6}+\dots$$

The boundary number is already the sum of the hoppings in both directions. With time-reversal symmetry, $E(-k)=E(k)$, so $t_{-R}=t_R$ and $h_2=2t_2+2t_6+\dots$ Assigning all of it to $+2$ makes that hopping about twice too large and removes its partner.

There is an equivalent picture in real space. Four wave vectors describe a ring of four cells, on which the opposite cell is reached by two steps either way round. The ring's matrix element collects both routes. When the ring is cut open into a long chain, the routes lead to different cells and the element has to be divided between them.

## Why the shares must be equal

Give $+2$ the weight $w_+$ and $-2$ the weight $w_-$. The interpolated energy is

$$E_{\rm int}(\theta)=h_0+h_1e^{i\theta}+h_1^*e^{-i\theta}+h_2\left(w_+e^{2i\theta}+w_-e^{-2i\theta}\right).$$

At a mesh point the last term is $h_2(-1)^j(w_++w_-)$. The samples are reproduced if $w_++w_-=1$, and they put no other condition on the weights.

Take real weights, $w_+=w$ and $w_-=1-w$. Since $e^{\pm2i\theta}=\cos2\theta\pm i\sin2\theta$,

$$we^{2i\theta}+(1-w)e^{-2i\theta}=\cos2\theta+i(2w-1)\sin2\theta.$$

The first three terms of $E_{\rm int}$ are real together, so

$$\operatorname{Im}E_{\rm int}=(2w-1)\,h_2\sin2\theta.$$

The factor $\sin2\theta$ vanishes at all four mesh points, which is why the fault cannot be seen there. Midway between them its magnitude is 1. For $h_2\neq0$, the energy is real at every $k$ only if $w=1/2$. The boundary term is then $h_2\cos2\theta$. With $w=1$ it is $h_2e^{2i\theta}$, whose real part is the same $h_2\cos2\theta$. For a single band, dropping the imaginary part thus gives the equally shared result.

The restriction to real weights matters. If complex weights are allowed, the boundary term is real at all $\theta$ when $w_-=w_+^*$. Together with $w_++w_-=1$ this gives $w_\pm=\tfrac12\pm ic$ with any real $c$. The additional term is

$$ic\,h_2\left(e^{2i\theta}-e^{-2i\theta}\right)=ic\,h_2\,(2i\sin2\theta)=-2c\,h_2\sin2\theta.$$

It is real, it vanishes on the mesh, and it is odd in $k$. Time-reversal symmetry forbids an odd term and sets $c=0$. Without that symmetry, a true odd term of this form leaves no trace in the four samples. Equal sharing then sets it to zero by choice, and energies at wave vectors off this mesh are needed to find it.

## What a complex energy does

On a long chain, the one-sided rule includes the matrix element $\langle w_n|H|w_{n+2}\rangle=h_2$ but not its conjugate partner $\langle w_{n+2}|H|w_n\rangle$. The Hamiltonian is not Hermitian. On the four-cell ring the same rule is harmless, because two further steps from $n+2$ lead to $n+4$, which is cell $n$ again. The return element is present there, in agreement with the real energies on the mesh.

A Bloch state evolves as $e^{-iEt/\hbar}$, so its norm changes as

$$|\psi(t)|^2=|\psi(0)|^2\,e^{2\,\operatorname{Im}E\,t/\hbar}.$$

Because $\sin2\theta$ takes both signs, some states grow and others decay. This differs from a finite lifetime $\tau$, for which the energy is $E-i\hbar/2\tau$ and the norm decays as $e^{-t/\tau}$.

Slopes are wrong even where energies are right. With time reversal $h_1$ is real, the nearest-neighbour part is $2h_1\cos\theta$, and its slope vanishes at $k=0$. The one-sided boundary term leaves

$$\left.\frac{dE}{dk}\right|_{k=0}=a\left.\frac{d}{d\theta}h_2e^{2i\theta}\right|_{\theta=0}=2iah_2.$$

The group velocity, $(1/\hbar)\,dE/dk$, should be zero there and comes out imaginary.

## How large: a superlattice miniband

A semiconductor superlattice provides a one-dimensional band along its growth direction. The example is the lowest electron miniband of a GaAs/AlGaAs stack with 5 nm wells and 2 nm barriers, so $a=7$ nm. The barrier height of 250 meV and the effective mass of 0.067 electron masses are rough typical values. The in-plane wave vector is held at zero. Solving the effective-mass equation in plane waves gives

$$E_0=55.271,\qquad E_1=E_3=79.699,\qquad E_2=122.878\ \text{meV}.$$

The digits serve to follow the arithmetic; the rough parameters do not justify them as predictions. The hoppings are

$$h_0=\frac{55.271+2(79.699)+122.878}{4}=84.387\ \text{meV},$$

$$h_1=\frac{E_0-iE_1-E_2+iE_3}{4}=\frac{55.271-122.878}{4}=-16.902\ \text{meV},$$

$$h_2=\frac{55.271-2(79.699)+122.878}{4}=4.688\ \text{meV}.$$

Half of $h_2$ is 2.344 meV. The true second-neighbour hopping, from a finer mesh of 50 wave vectors, is $t_2=2.326$ meV. The difference of 0.018 meV is the folded $t_6$. A calculation that makes no use of $k$ agrees: Wannier functions built from the four lowest states of a four-cell ring on a real-space grid have a matrix element of 4.687 meV to the opposite cell.

The energies, in meV, are:

| $ka/\pi$ | direct | shared | $+2$ only |
|---|---|---|---|
| 0 | 55.27 | 55.27 | 55.27 |
| 0.25 | 61.55 | 60.48 | 60.48 + 4.69i |
| 0.5 | 79.70 | 79.70 | 79.70 |
| 0.75 | 105.94 | 108.29 | 108.29 − 4.69i |
| 1 | 122.88 | 122.88 | 122.88 |

At $ka=\pi/4$ the boundary wave is $e^{i\pi/2}=i$, so the whole of $h_2$ appears as an imaginary energy. A less extreme imbalance, $w=0.75$, gives at most $(2\times0.75-1)\times4.688=2.344$ meV.

An imaginary part of 4.688 meV is about 7% of the miniband width of 67.6 meV, but its effect on time evolution is large. With $\hbar=0.658$ meV ps, the norm of the fastest-growing state after 0.2 ps is multiplied by

$$\exp\left(\frac{2\times4.688\times0.2}{0.658}\right)\approx17.$$

Direct time evolution of a 32-cell chain with its ends joined gives a factor of 17.3 for the one-sided rule and 1.000 for equal sharing. The false slope at $k=0$ is $2\times7\times4.688=65.6$ meV nm, an imaginary velocity of about 100 km/s.

## What equal sharing does not repair

The shared energies are real, but they are not the direct energies. The folding formula shows why. The mesh counts $t_{\pm3}$ as nearest-neighbour hopping, so $2t_3\cos3\theta$ is replaced by $2t_3\cos\theta$. It counts $t_{\pm4}$ as a constant, so $2t_4\cos4\theta$ is replaced by $2t_4$. To this order the error, interpolated minus direct, is

$$\Delta E=2t_3(\cos\theta-\cos3\theta)+2t_4(1-\cos4\theta).$$

The computed values are $t_3=-0.5525$ meV and $t_4=0.1605$ meV. At $\theta=3\pi/4$ the brackets are $-1.414$ and $2$, so

$$\Delta E=1.563+0.642=2.20\ \text{meV}.$$

The table gives 2.35 meV, and the remainder comes from longer hoppings. At $\theta=\pi/4$ the first bracket changes sign, so the two terms partly cancel: $-1.563+0.642=-0.92$ meV, against $-1.07$ meV in the table. This explains why the interpolation is worse in the upper half of the miniband.

The largest error found along the band is 2.37 meV with four points and 0.22 meV with eight, both relative to the direct plane-wave band. The eight-point mesh has the same ambiguity at $R=\pm4$, and that hopping is again halved. In general, an even number $N$ of points has one boundary pair, $R=\pm N/2$. An odd number has none: with five points, $R=-2,\dots,2$ are five distinguishable vectors.

## Several orbitals per cell

With several orbitals per cell, $H(k)$ is a matrix. It is taken in the basis of the Wannier functions, with phases $e^{iR\theta}$ built from cell indices only, so that it is periodic in $\theta$. The boundary hopping is then a matrix too:

$$H_2=\frac14\sum_j(-1)^jH(k_j).$$

It is Hermitian because each $H(k_j)$ is. Put a matrix $W_+$ at $+2$ and $W_-$ at $-2$, with $W_++W_-=H_2$. The boundary part is $W_+e^{2i\theta}+W_-e^{-2i\theta}$, and its Hermitian conjugate is $W_+^\dagger e^{-2i\theta}+W_-^\dagger e^{2i\theta}$. These agree at every $\theta$ if and only if

$$W_-=W_+^\dagger.$$

Let $w_{mn}$ be the fraction of element $mn$ placed at $+2$. The condition reads $(1-w_{mn})(H_2)_{mn}=w_{nm}^*(H_2)_{nm}^*$. Since $(H_2)_{nm}^*=(H_2)_{mn}$, every nonzero element requires

$$w_{mn}+w_{nm}^*=1.$$

For a diagonal element with a real weight this is again $w=1/2$. An off-diagonal element may be placed wholly on one side, provided that its transposed partner is placed wholly on the other. Equal sharing is thus sufficient in general, but not necessary.

The freedom is useful when the orbital centres differ. Consider a model with orbital A at the lattice points and B displaced by $0.4a$. The matrix elements have magnitude $e^{-d/0.5}$ eV, where $d$ is the distance in periods, and the B–B elements are negative. From A in cell 0, the B orbital in cell $-2$ is 1.6 periods away and the one in cell $+2$ is 2.4 periods away. Their hoppings are $e^{-3.2}=0.041$ eV and $e^{-4.8}=0.008$ eV, so an equal split misrepresents both. The three placements give:

| placement | largest $\lvert\operatorname{Im}E\rvert$ (meV) | rms matrix error (meV) |
|---|---|---|
| $+2$ only | 56.2 | 70.6 |
| equal sharing | 0.0 | 35.2 |
| nearest copy | 0.0 | 21.3 |

The error is measured from the model's full $H(k)$: the squared magnitudes of all four elements of the difference are summed, the sum is averaged over the zone, and the square root is taken. Nearest-copy placement halves the diagonal elements and sends each off-diagonal element to the closer cell. Its advantage here rests on hoppings that fall with distance.

Complex eigenvalues are a sufficient sign of a non-Hermitian matrix, not a necessary one. A triangular matrix with a real diagonal has real eigenvalues and can still be non-Hermitian. The matrix itself should therefore be examined.

## What to do in practice

Two separate checks are needed, because the two conditions are independent.

1. Interpolate back to the mesh. This tests whether the weights add to one. If both boundary vectors are listed with full weight, the term becomes $2h_2\cos2\theta$. All energies are then real, but the mesh energies are wrong by $\pm h_2$, here 4.7 meV.
2. Compare $H(k)$ with its conjugate transpose at a point between mesh points, such as $ka=\pi/4$ on the four-point mesh, or $ka=\pi/N$ on a mesh of $N$ points. This tests whether the two directions are conjugate partners. It should be done before diagonalization, since an eigenvalue routine that assumes a Hermitian matrix and reads one triangle of it returns real numbers in any case.

If only the one-sided matrix is available, its Hermitian part repairs it:

$$\tfrac12\left[H_2e^{2i\theta}+\left(H_2e^{2i\theta}\right)^\dagger\right]=\tfrac12H_2\left(e^{2i\theta}+e^{-2i\theta}\right),$$

which is equal sharing, also for several orbitals.

## The model beside a real superlattice

The example uses one mass throughout, whereas electrons in AlGaAs barriers are heavier. A rough barrier mass of 0.09 electron masses, with the layers and barrier height held fixed, lowers $h_2$ from 4.7 to 3.1 meV, about one third. This is the larger of the two mass corrections computed. The other is nonparabolicity, the rise of the mass with energy. A crude estimate, with 0.071 electron masses in both materials, gives 4.1 meV. It overstates the reduction, because in the barrier the electron's energy lies below the band edge, where nonparabolicity lowers the mass instead of raising it. A rough scattering time of 0.2 ps corresponds to $\hbar/2\tau=1.6$ meV, smaller than the false imaginary part but of similar order, so the two could be confused if only magnitudes were inspected. With the single mass, the gap to the next miniband is about 113 meV at $ka=\pi$ (the heavier barrier mass raises it to about 128 meV and narrows the miniband to about 53 meV), which supports the one-band treatment, although the thermal energy of 26 meV at 300 K is more than a third of the miniband width, so states well above the band bottom are occupied as well. Electric fields, interface roughness and electron interactions are left out. The mass corrections change the size of $h_2$, not the rule for dividing it. Further values are in the numerical output.

## Computed values

```
well, barrier, period: 5.0, 2.0, 7.0 nm
barrier height (rough): 250 meV; mass (rough): 0.067 m_e
sample E at ka = 0.0 pi: 55.271 meV
sample E at ka = 0.5 pi: 79.699 meV
sample E at ka = 1.0 pi: 122.878 meV
sample E at ka = 1.5 pi: 79.699 meV
folded h0, h1, h2: 84.387, -16.902, 4.688 meV
half of h2: 2.344 meV
true hopping t_1: -16.2896 meV
true hopping t_2: 2.3256 meV
true hopping t_3: -0.5525 meV
true hopping t_4: 0.1605 meV
true hopping t_6: 0.0180 meV
sum of true hoppings folded into h2: 4.6879 meV
real-space ring hopping to opposite cell: 4.687 meV
ka/pi | direct | shared | plus two only (real, imaginary), meV
0.000 | 55.271 | 55.271 | 55.271, 0.000
0.125 | 56.850 | 56.471 | 56.471, 3.315
0.250 | 61.552 | 60.484 | 60.484, 4.688
0.375 | 69.256 | 68.136 | 68.136, 3.315
0.500 | 79.699 | 79.699 | 79.699, 0.000
0.750 | 105.937 | 108.289 | 108.289, -4.688
1.000 | 122.878 | 122.878 | 122.878, 0.000
largest |Im E| at w = 0.75: 2.344 meV
largest Im E, 32-cell chain, plus two only: 4.688 meV
largest norm growth in 0.2 ps, plus two only: factor 17.268
largest norm growth in 0.2 ps, shared: factor 1.000
imaginary slope at k = 0, plus two only: 65.63 meV nm
imaginary velocity at k = 0: 99.71 km/s
two orbitals, plus two only: max |Im E| 56.18 meV, rms matrix error 70.60 meV
two orbitals, equal sharing: max |Im E| 0.00 meV, rms matrix error 35.22 meV
two orbitals, nearest copy: max |Im E| 0.00 meV, rms matrix error 21.29 meV
largest shared error, 4-point mesh: 2.372 meV
largest shared error, 8-point mesh: 0.223 meV
h2 with barrier mass 0.09 m_e (rough): 3.113 meV
h2 with nonparabolic mass 0.0710 m_e: 4.144 meV
gap to next miniband at ka = pi: 112.8 meV
miniband width: 67.61 meV
thermal energy at 300 K: 25.85 meV
scattering half-width hbar/(2 tau), tau = 0.2 ps (rough): 1.65 meV
```
